Two masses of a Kane electron in an InGaAs channel

**The argument under review**

The manuscript treats an electron crossing a short In0.53Ga0.47As channel. It describes the conduction band by the Kane dispersion, forms the ratio of momentum to velocity, and finds a mass that rises with energy. It then puts this mass into Newton's law to obtain the speed at the drain end. A footnote offers an alternative: if the mass from the band curvature is preferred, it should replace the first one everywhere, including in the mobility.

The ratio is computed correctly. The difficulty lies in the assumption, shared by the main text and the footnote, that one scalar mass can serve all these purposes. Whether it can is settled by differentiating the dispersion twice.

**The dispersion and its first derivative**

Let E be the energy above the conduction-band edge, k the magnitude of the wavevector, and m the mass at the edge. The simplest Kane model couples the conduction band to one valence band, a distance 1/α below it, by a matrix element ck. The energies satisfy

E(E + 1/α) = c²k².

Multiply by α and choose c so that αc² = ħ²/2m, which makes m the edge mass. Then

E(1 + αE) = γ, with γ = ħ²k²/2m.

It is convenient to define g = 1 + 2αE. Squaring it gives

g² = 1 + 4αE + 4α²E² = 1 + 4αE(1 + αE) = 1 + 4αγ.

Differentiating the dispersion with respect to k gives

g dE/dk = ħ²k/m. (1)

The velocity is v = (1/ħ)dE/dk = ħk/(mg). The manuscript's mass, which I call the momentum mass, is therefore

m_p = ħk/v = mg.

**What a force along the motion measures**

A force F changes the wavevector according to ħ dk/dt = F. If F points along the motion, the acceleration is

dv/dt = (dv/dk)(dk/dt) = (F/ħ²) d²E/dk².

The mass in Newton's law is thus the longitudinal curvature mass, m_L = ħ²/(d²E/dk²). To find it, differentiate (1) again, remembering that dg/dk = 2α dE/dk:

g d²E/dk² + 2α(dE/dk)² = ħ²/m.

Insert dE/dk = ħ²k/(mg). The second term becomes

2αħ⁴k²/(m²g²) = (ħ²/m)(4αγ/g²) = (ħ²/m)(g² − 1)/g².

Moving it to the right leaves

g d²E/dk² = (ħ²/m)[1 − (g² − 1)/g²] = ħ²/(mg²),

and hence

m_L = mg³.

The two masses grow as the first and third powers of g = 1 + 2αE. These are not powers of energy. Near the edge, m_p ≈ m(1 + 2αE) and m_L ≈ m(1 + 6αE), so both tend to m. At any energy the local power of m_p in E is

d ln g/d ln E = 2αE/g = (g − 1)/g,

and that of m_L is three times as large. The values 1 and 3 are approached only for αE ≫ 1. In that limit g is also proportional to k, so the same powers then hold in k.

The origin of the difference is visible without the Kane form. For any isotropic band, differentiating v = ħk/m_p gives

1/m_L = (1/m_p)(1 − d ln m_p/d ln k).

The two masses differ wherever m_p varies with k. In the Kane band d ln m_p/d ln k = (g² − 1)/g², which returns m_L = m_p g². An exact cube at every k requires m_p² = m²(1 + Ck²), which is the Kane form, so away from the edge the cube is a property of this model. Close to the edge, the threefold faster growth of m_L holds for any isotropic band whose first correction is of order k⁴.

**The drain-end speed**

For an electron starting at rest, dE/dt = Fv and dv/dt = F/m_L. Eliminating time gives v dv = dE/m_L. With dE = dg/(2α),

v²/2 = (1/2αm) ∫₁^g dg′/g′³ = (1/4αm)(1 − 1/g²),

so that

v² = (1 − 1/g²)/(2αm). (2)

The velocity formula agrees: v² = ħ²k²/(m²g²) = 2γ/(mg²), and γ = (g² − 1)/4α. The momentum mass gives the correct speed when used in its own definition, v = ħk/m_p. It also gives the correct speed if Newton's law is written d(m_p v)/dt = F, which is just ħ dk/dt = F. It fails in the form m_p dv/dt = F, that is, when used as the ratio of force to acceleration along the motion.

The manuscript's procedure replaces g′³ by g′ in the integral and yields

v² = ln g/(αm).

This grows without bound, whereas (2) never exceeds 1/(2αm). The false speed passes the model's own limit once ln g > 1/2, that is, for g > 1.65.

Take rough values for the alloy: m = 0.042 m0, with m0 the free-electron mass, and α = 1.2 /eV. Let the electron cross 40 nm in a uniform field of 0.05 MV/cm, which is 0.005 V/nm. It gains 0.005 × 40 = 0.20 eV, and

g = 1 + 2 × 1.2 × 0.20 = 1.48.

The masses at the drain end are

m_p = 0.042 × 1.48 = 0.062 m0,

m_L = 0.042 × 1.48³ = 0.136 m0.

Their ratio is g² = 2.19. The local powers of energy are 0.32 and 0.97: at this point a 1% rise in energy raises the momentum mass by about 0.3% and the curvature mass by about 1%. The second power is near 1 only because of the energy chosen; it changes with energy.

The limiting speed 1/√(2αm) is 13.2 × 10⁷ cm/s. Equation (2) then gives

v = 13.2 × 10⁷ × √(1 − 1/2.19) = 9.7 × 10⁷ cm/s.

The manuscript's use of m_p in Newton's law gives

v = 13.2 × 10⁷ × √(2 ln 1.48) = 11.7 × 10⁷ cm/s,

which is 20% above the correct model value. The footnote's opposite exchange, ħk/m_L, gives 9.7 × 10⁷/2.19 = 4.4 × 10⁷ cm/s, less than half of it. The final wavevector is 0.523 /nm, and the flight time is ħk/F = 69 fs.

**Forces across the motion**

The footnote also overlooks direction. Let n be the unit vector along k. Since E depends only on |k|, the inverse-mass tensor is

(1/ħ²) ∂²E/∂k_i∂k_j = n_i n_j/m_L + (δ_ij − n_i n_j)/m_p.

The transverse entry comes from (1/k)dE/dk = ħ²/m_p: a small sideways change of k turns the velocity without changing its magnitude to first order. A transverse force therefore meets m_p. This is exact for an isotropic band; in a warped band the transverse mass departs from m_p, as noted in the last section.

A magnetic field B perpendicular to k provides such a force. It has magnitude evB and turns k at the angular rate evB/(ħk) = eB/m_p. The energy stays fixed, so the rate is constant, and the cyclotron mass is m_p.

**Why the mobility keeps the momentum mass**

Consider a two-dimensional electron gas at zero temperature, filling a disc of radius k_F, with one relaxation time τ for all electrons. A weak force F shifts every wavevector by Fτ/ħ. The mean velocity gained is Fτ times the inverse-mass tensor averaged over the disc. Averaging over angle gives the longitudinal and transverse entries equal weight:

(1/2)(1/m_L + 1/m_p) = (1/2ħ²)[d²E/dk² + (1/k)dE/dk] = (1/2ħ²k) d(k dE/dk)/dk.

The fraction of electrons between k and k + dk is 2k dk/k_F². The factors of k cancel, and the integrand is a total derivative:

⟨1/m⟩ = (1/ħ²k_F²)[k dE/dk]₀^k_F = (1/ħ²k_F)(dE/dk at k_F) = 1/m_p(k_F).

The mobility is eτ/m_p(k_F). Curvature enters for every occupied state, yet the sum leaves the momentum mass at the Fermi level.

If the channel is a quantum well, confinement changes the formulae slightly. If the conduction-band part of the wavefunction vanishes at two walls a distance L apart, the lowest subband has k_z = π/L. Write g₀ for the value of g at that subband's edge, and γ∥ for the part of γ due to the in-plane wavevector. Then g² = g₀² + 4αγ∥. Repeating the two differentiations with respect to the in-plane wavevector leaves m_p = mg, but now

1/m_L = (1/mg)(1 − 4αγ∥/g²) = g₀²/(mg³).

In terms of the subband-edge mass m_s = mg₀,

m_p = m_s(g/g₀), m_L = m_s(g/g₀)³.

The powers survive, with the subband edge as the new reference.

For L = 10 nm the dispersion puts the subband edge at 0.082 eV, so g₀ = 1.196 and m_s = 0.050 m0. A sheet density n = 2 × 10¹² cm⁻² gives k_F = √(2πn) = 0.354 /nm and a Fermi energy 0.088 eV above the subband edge. There g = 1.406, so

m_p = 0.042 × 1.406 = 0.059 m0,

m_L = 0.042 × 1.406³/1.196² = 0.082 m0.

Suppose the mobility is 10000 cm²/Vs. The relaxation time is μm_p/e = 0.34 ps. The footnote's mass would give 0.46 ps, too long by the factor (g/g₀)² = 1.38. At 300 K, with constant τ and the first subband alone, numerical summation over the Fermi distribution raises the conduction mass to 0.061 m0. The second subband then holds about 0.7% as many electrons as the first. That figure belongs to hard walls. With a finite barrier of 0.52 eV, roughly that of InAlAs, the first subband edge falls to about 0.05 eV and the second subband holds about 6% as many electrons as the first, while the Fermi-level masses move only to 0.056 and 0.081 m0.

**How far the numbers apply to a real channel**

The mass, α and the 40 nm length are roughly those of a short InGaAs transistor; the uniform field is a simplification. By (2), the final speed depends on the energy gained and not on the field profile, although the flight time does depend on the profile.

Collision-free flight is a further simplification. I estimated polar-phonon scattering at 300 K by the golden rule, integrated numerically along the flight. The estimate uses bulk phonons of 34 meV, high-frequency and static permittivities of 11.6 and 13.9, no screening, and unit Bloch overlap. It gives a 31% probability of at least one event, absorption or emission. About 40% of the expected events are absorptions, and an electron that absorbs one phonon arrives with 0.234 eV and a speed about 4% higher. An electron that emits one phonon arrives with 0.166 eV instead of 0.200 eV. Equation (2) then gives g = 1.40 and a speed of 9.2 × 10⁷ cm/s, about 5% lower, and deflection reduces the component along the channel further. The value 9.7 × 10⁷ cm/s belongs to unscattered electrons starting at rest.

Confinement and the starting energy also change the masses. An electron in the well that starts at the subband edge and gains 0.20 eV ends with m_p = 0.070 m0 and m_L = 0.138 m0. The latter is close to the bulk 0.136 m0. At fixed energy gain, d ln m_L/dg₀ = 3/g − 2/g₀, and the two terms nearly cancel here. If the electron instead starts forward at the source Fermi energy, the masses are 0.079 and 0.197 m0, and the curvature mass is 45% above the bulk example.

The band model has its own error. I diagonalized a three-band Hamiltonian with a gap of 0.75 eV, a spin-orbit splitting of 0.33 eV, the free-electron term and the same edge mass. At 0.20 eV it gives 0.060 and 0.120 m0. The simple model thus overstates m_p by 3% and m_L by 13%, relative to the three-band values. This difference combines the rough choice of α with the change in the shape of the band. The power linking m_L/m to m_p/m is 2.91 instead of 3. The three-band model is not a benchmark for the alloy: it is isotropic and omits remote bands, and even the sign of the difference depends on that. An eight-band Hamiltonian with a Kane energy of 25.3 eV, Luttinger parameters 11.01, 4.18 and 4.84, and the same edge mass gives, at 0.20 eV, m_p from 0.065 m0 along [100] to 0.070 m0 along [111] and m_L from 0.16 to 0.22 m0, all above the simple values. Its transverse mass along [100] is 0.073 m0 rather than m_p. The curvature mass of the real alloy at this energy is therefore uncertain by tens of per cent, and the speed by several per cent.

Two other processes do not enter in this example. Elastic interband tunnelling needs a potential-energy drop of at least the gap, 0.75 eV. If the potential energy falls steadily from source to drain, the largest drop here is 0.20 eV, and no valence state lines up with a conduction state. A barrier inside the channel, as in a transistor that is switched off, can make the drop from barrier to drain much larger, and this conclusion then need not hold. The L valleys lie roughly 0.5 eV above the band edge. This leaves 0.30 eV of margin in the bulk example, but only 0.13 eV for the electron injected at the Fermi energy in the well, if confinement of the L states is ignored. If that electron gained more than 0.13 eV of additional energy, it would rise above the L-valley minimum. Scattering into the L valleys could then matter, but how often it happens during so short a flight would need a separate calculation.
